# Why a separate write path extends tunnel-barrier endurance, and by how much: test program

```python
"""
Result under test: moving the write current out of a tunnel barrier multiplies
barrier-limited write endurance by
    G = (damage per cycle, two-terminal) / (damage per cycle, three-terminal),
which for a stress-free three-terminal write is
    G = 1 + t_write/(r*t_read) * (V_write/V_read)**n.
Symbols: n = voltage exponent, beta = Weibull shape, r = reads per write,
tau(V) = t_ref*(V/V_ref)**(-n) = time at which 63.2 % of cells have failed.
During a line write the local barrier voltage is taken as V_c + V_L*x/L,
|x| < L/2, with the line current always in the same direction and without
any charging transient of the electrode.
Damage is elapsed time divided by tau; voltages in V and times in s.
"""
import numpy as np
from scipy.constants import year
from scipy.optimize import brentq

n, beta = 40.0, 1.5
V_ref, t_ref = 1.0, 1.0
V_write, t_write = 0.70, 5e-9
V_read, t_read = 0.35, 5e-9
t_line, V_L = 1e-9, 0.20
reads = 100.0
fail_fraction = 1e-6
nodes, weights = np.polynomial.legendre.leggauss(200)


def power_rate(v, exponent=n):
    """Damage per second at barrier voltage v."""
    return (np.abs(v) / V_ref) ** exponent / t_ref


def exponential_rate(v):
    """Exponential law with the same life and slope at V_write."""
    return power_rate(V_write) * np.exp(n * (np.abs(v) / V_write - 1))


def two_terminal(r=reads, vr=V_read, rate=power_rate):
    return t_write * rate(V_write) + r * t_read * rate(vr)


def three_terminal(vc=0.0, r=reads, vr=V_read, rate=power_rate):
    """Weakest-link average of local damage per cycle, by quadrature."""
    local = t_line * rate(vc + V_L * nodes / 2) + r * t_read * rate(vr)
    return (0.5 * np.sum(weights * local**beta)) ** (1 / beta)


def gain(vc=0.0, r=reads, vr=V_read, rate=power_rate):
    return two_terminal(r, vr, rate) / three_terminal(vc, r, vr, rate)


def ideal_gain(r=reads, vr=V_read, exponent=n):
    return 1 + t_write / (r * t_read) * (V_write / vr) ** exponent


def endurance(damage, fraction=fail_fraction):
    return (-np.log1p(-fraction)) ** (1 / beta) / damage


# Test: age cells pulse by pulse, matching the failed fraction at each change.
def count_cycles(pulses, target, exponent):
    failed, cycles = 0.0, 0
    while failed < target:
        for voltage, duration in pulses:
            tau = voltage ** (-exponent)
            age = tau * (-np.log1p(-failed)) ** (1 / beta)
            failed = -np.expm1(-((age + duration) / tau) ** beta)
        cycles += 1
    return cycles


small_n, pulse = 6.0, 5e-4
read_pulses = [(0.5, pulse)] * 3
expected = 1 + (0.8 / 0.5) ** small_n / 3
for target in (0.1, 0.4):
    count_two = count_cycles([(0.8, pulse)] + read_pulses, target, small_n)
    count_three = count_cycles(read_pulses, target, small_n)
    # Whole-cycle counting limits the precision of the ratio.
    assert abs(count_three / count_two / expected - 1) < 2 / count_two

# Test: sample breakdown of 100 patches; the first patch to fail kills a cell.
rng = np.random.default_rng(12)
patches, samples, r_test, V_held = 100, 40000, 3e4, 0.40
position = (np.arange(patches) + 0.5) / patches - 0.5
local_damage = (t_line * power_rate(V_held + V_L * position)
                + r_test * t_read * power_rate(V_read))
thresholds = rng.exponential(size=(samples, patches))
cell_life = ((patches * thresholds) ** (1 / beta) / local_damage).min(axis=1)
life_20 = endurance(three_terminal(V_held, r_test), 0.2)
sampled_fraction = np.mean(cell_life < life_20)
assert abs(sampled_fraction - 0.2) < 0.01  # sampling error is about 0.002
# Using only the centre voltage must give a clearly wrong life.
centre_damage = (t_line * power_rate(V_held)
                 + r_test * t_read * power_rate(V_read))
assert np.mean(cell_life < endurance(centre_damage, 0.2)) > 0.3

# Test: closed forms for line-write stress alone against quadrature.
m = n * beta
floating_write = (t_line / t_ref * (V_L / 2 / V_ref) ** n
                  * (m + 1) ** (-1 / beta))
v1, v2 = V_held - V_L / 2, V_held + V_L / 2
held_mean = (v2 ** (m + 1) - v1 ** (m + 1)) / ((m + 1) * (v2 - v1))
held_write = t_line / t_ref * held_mean ** (1 / beta) / V_ref**n
assert abs(floating_write / three_terminal(0.0, r=0.0) - 1) < 1e-8
assert abs(held_write / three_terminal(V_held, r=0.0) - 1) < 1e-8

# Test: full floating-electrode gain against the stress-free formula.
for r in (1.0, 100.0, 1e6, 1e12):
    assert abs(gain(r=r) / ideal_gain(r) - 1) < 1e-8

# Test: read-voltage rule against a root of the full gain.
wanted = 1e6
V_rule = V_write * (t_write / (reads * t_read * (wanted - 1))) ** (1 / n)
V_root = brentq(lambda v: np.log(gain(vr=v) / wanted), 0.25, 0.65)
assert abs(V_rule - V_root) < 1e-8

# Test: the two laws share life and slope at V_write, then diverge below it.
h = 1e-5
slopes = [np.log(f(V_write + h) / f(V_write - h)) / (2 * h)
          for f in (power_rate, exponential_rate)]
assert abs(slopes[0] / slopes[1] - 1) < 1e-6
exp_gain = gain(rate=exponential_rate)
exp_formula = 1 + t_write / (reads * t_read) * np.exp(
    n * (1 - V_read / V_write))
assert abs(exp_gain / exp_formula - 1) < 1e-5
for v in (0.25, 0.35, 0.45, 0.60):
    assert gain(vr=v) > gain(vr=v, rate=exponential_rate)

# Test: a line write with the barrier centre held at V_write gives no benefit
# for the pulse lengths and line drop used here.
assert gain(vc=V_write) < 1 < gain(vc=V_held) < gain()

d2, d3 = two_terminal(), three_terminal()
N2, N3, N_held = map(endurance, (d2, d3, three_terminal(V_held)))
cycle2 = t_write + reads * t_read
cycle3 = t_line + reads * t_read
service_writes = 10 * year / cycle3
usable_gain = min(N3, service_writes) / N2
r_star = t_write / t_read * (V_write / V_read) ** n
read_limit = endurance(t_read * power_rate(V_read))
assert abs(N3 * reads / read_limit - 1) < 1e-8

print(f"Voltage exponent n: {n:.0f}; Weibull shape beta: {beta:.1f}")
print(f"Characteristic life: {t_ref:.1f} s at {V_ref:.2f} V")
print(f"Two-terminal write: {V_write:.2f} V, {t_write*1e9:.1f} ns")
print(f"Read: {V_read:.2f} V, {t_read*1e9:.1f} ns; reads/write: {reads:.0f}")
print(f"Line write: {t_line*1e9:.1f} ns; drop under pillar: {V_L:.2f} V")
print(f"Failed fraction for endurance: {fail_fraction:.1e}")
print(f"Characteristic life at write voltage: {1/power_rate(V_write):.3e} s")
print(f"Characteristic life at read voltage: {1/power_rate(V_read):.3e} s")
print(f"Damage of one two-terminal write: {t_write*power_rate(V_write):.3e}")
print(f"Damage of one read: {t_read*power_rate(V_read):.3e}")
print(f"Damage per two-terminal cycle: {d2:.3e}")
print(f"Damage per floating three-terminal cycle: {d3:.3e}")
print(f"Floating line-write damage alone: {floating_write:.3e}")
print(f"Weibull factor [-ln(1-F)]^(1/beta): {endurance(1.0):.3e}")
print(f"Two-terminal endurance: {N2:.3e} writes")
print(f"Three-terminal endurance, floating: {N3:.3e} writes")
print(f"Endurance gain, floating: {gain():.3e}")
print(f"Reads allowed by barrier without writes: {read_limit:.3e}")
print(f"Crossover reads per write r*: {r_star:.3e}")
for r in (1.0, 1e4, 1e8, r_star):
    print(f"Gain at {r:.3e} reads per write: {gain(r=r):.3e}")
for v in (0.25, 0.45, 0.60):
    print(f"Gain at read voltage {v:.2f} V: {gain(vr=v):.3e}")
for exponent in (30.0, 50.0):
    g = gain(rate=lambda v: power_rate(v, exponent))
    print(f"Gain with exponent n = {exponent:.0f}: {g:.3e}")
print(f"Highest read voltage for gain {wanted:.0e}: {V_rule:.3f} V")
print(f"Held electrode, centre voltage: {V_held:.2f} V")
print(f"Held electrode, local voltage range: {v1:.2f} to {v2:.2f} V")
print(f"Held electrode, line-write damage alone: {held_write:.3e}")
print(f"Held electrode, endurance: {N_held:.3e} writes")
print(f"Held electrode, gain: {gain(vc=V_held):.3e}")
print(f"Gain if centre stays at {V_write:.2f} V: {gain(vc=V_write):.3f}")
print(f"Gain with matched exponential law: {exp_gain:.3e}")
print(f"Power-law gain / exponential-law gain: {gain()/exp_gain:.3e}")
print(f"Two-terminal cycle time: {cycle2*1e9:.1f} ns")
print(f"Three-terminal cycle time: {cycle3*1e9:.1f} ns")
print(f"Two-terminal time to failed fraction: {N2*cycle2/3600:.2f} h")
print(f"Three-terminal time, floating: {N3*cycle3/year:.3e} years")
print(f"Writes that fit into ten years: {service_writes:.3e}")
print(f"Usable gain over ten years: {usable_gain:.3e}")
print(f"Pulse-by-pulse test, n = {small_n:.0f}: counted gain "
      f"{count_three/count_two:.3f}, formula {expected:.3f}")
print(f"Weakest-patch test: sampled failed fraction {sampled_fraction:.4f}, "
      "predicted 0.2")
print("checks complete")
```

Output:

```
Voltage exponent n: 40; Weibull shape beta: 1.5
Characteristic life: 1.0 s at 1.00 V
Two-terminal write: 0.70 V, 5.0 ns
Read: 0.35 V, 5.0 ns; reads/write: 100
Line write: 1.0 ns; drop under pillar: 0.20 V
Failed fraction for endurance: 1.0e-06
Characteristic life at write voltage: 1.571e+06 s
Characteristic life at read voltage: 1.727e+18 s
Damage of one two-terminal write: 3.183e-15
Damage of one read: 2.895e-27
Damage per two-terminal cycle: 3.183e-15
Damage per floating three-terminal cycle: 2.895e-25
Floating line-write damage alone: 6.453e-51
Weibull factor [-ln(1-F)]^(1/beta): 1.000e-04
Two-terminal endurance: 3.141e+10 writes
Three-terminal endurance, floating: 3.454e+20 writes
Endurance gain, floating: 1.100e+10
Reads allowed by barrier without writes: 3.454e+22
Crossover reads per write r*: 1.100e+12
Gain at 1.000e+00 reads per write: 1.100e+12
Gain at 1.000e+04 reads per write: 1.100e+08
Gain at 1.000e+08 reads per write: 1.100e+04
Gain at 1.100e+12 reads per write: 2.000e+00
Gain at read voltage 0.25 V: 7.697e+15
Gain at read voltage 0.45 V: 4.736e+05
Gain at read voltage 0.60 V: 5.763e+00
Gain with exponent n = 30: 1.074e+07
Gain with exponent n = 50: 1.126e+13
Highest read voltage for gain 1e+06: 0.442 V
Held electrode, centre voltage: 0.40 V
Held electrode, local voltage range: 0.30 to 0.50 V
Held electrode, line-write damage alone: 1.081e-22
Held electrode, endurance: 9.241e+17 writes
Held electrode, gain: 2.942e+07
Gain if centre stays at 0.70 V: 0.147
Gain with matched exponential law: 4.852e+06
Power-law gain / exponential-law gain: 2.266e+03
Two-terminal cycle time: 505.0 ns
Three-terminal cycle time: 501.0 ns
Two-terminal time to failed fraction: 4.41 h
Three-terminal time, floating: 5.487e+06 years
Writes that fit into ten years: 6.295e+14
Usable gain over ten years: 2.004e+04
Pulse-by-pulse test, n = 6: counted gain 6.592, formula 6.592
Weakest-patch test: sampled failed fraction 0.2011, predicted 0.2
checks complete
```
